# Why Oxygen Can Worsen Positive-Bias Instability in Bare Oxide Transistors

## Question

An n-type oxide transistor has its gate insulator under the film and nothing over it, so the upper surface, the back channel, is open to the surrounding gas. Held at a positive gate voltage, it drifts towards a higher threshold voltage. Why should oxygen make this drift larger, and does more oxygen always mean more drift?

## Answer

### The mechanism

An oxygen molecule that lands on the back surface can take an electron from the film and stay there as a negative ion:

$$
\mathrm{O_2(gas)}+e^-(\text{back surface})+\text{empty site}\;\rightleftharpoons\;\mathrm{O_2^-(adsorbed)} .
$$

The reaction needs both gas and electrons. Oxygen pressure supplies the first. Positive gate voltage supplies the second, provided that the film is thin enough for the gate to raise the electron density at the far surface. The ions formed under stress repel electrons from the channel, and the gate must then be more positive to restore the same current.

The drift is a difference between two states, stress and rest, and oxygen adds ions to both. It must therefore be shown that the stressed device gains more.

I treat adsorption in equilibrium, at rest and under stress, in the same gas. The ions are taken to stay in place during the quick sweep that measures the threshold. This gives the size of the shift, not the time needed to reach it.

### Mass action at the surface

The algebra is in atomic units, with $T$ standing for the thermal energy. Sites are independent, with $N_s$ per unit area. An empty site has statistical weight 1, and one holding a neutral molecule has weight $K_0P$, where $P$ is the pressure. An ion has two spin states, so its weight is

$$
z=2\exp\frac{\mu_{\rm gas}+\mu-E_{\rm ion}}{T},
$$

where $\mu$ is the electron chemical potential. The ion's vibrations are absorbed into $E_{\rm ion}$.

For an ideal gas of molecules of mass $M$, with three spin states and rotational partition function $q$,

$$
\mu_{\rm gas}=E_{\rm gas}+T\ln g,\qquad g=\frac{P\lambda^3}{3Tq},\qquad \lambda=\sqrt{\frac{2\pi}{MT}} .
$$

For non-degenerate electrons, the density at the back surface is $n_b=N_c\,e^{(\mu-E_c)/T}$, where $E_c$ is the band edge there and $N_c$ the effective band density. Hence $e^{\mu/T}=(n_b/N_c)e^{E_c/T}$. Inserting both results gives

$$
z=KPn_b=2g\,\frac{n_b}{N_c}\,e^{B/T},\qquad B=E_{\rm gas}+E_c-E_{\rm ion}.
$$

Band bending moves $E_c$ and $E_{\rm ion}$ together, so the capture energy $B$ does not depend on it. The ion density is $N_s$ times the ion's share of the total weight $1+K_0P+z$:

$$
N=N_s\frac{y}{1+y},\qquad y=\frac{KPn_b}{1+K_0P}. \tag{1}
$$

When few sites are occupied, $N\simeq N_sKPn_b$: the ion density is proportional to pressure times *local* electron density. But $n_b$ itself depends on $N$, because the ions repel electrons.

### How the gate reaches the back surface

Let the film run from $x=0$ at the insulator to $x=d$ at the back, with permittivity $\kappa$ and uniform fixed donors $N_D$. Source and drain are grounded. I set the potential $\phi$ to zero where $n=N_D$, and measure the gate voltage $V$ from flat band without ions. Then

$$
\phi''=\frac{4\pi}{\kappa}(n-N_D),\qquad n=N_De^{\phi/T}. \tag{2}
$$

The ion charge is smeared evenly over the surface, and the field outside it is neglected. With insulator capacitance $C$ per unit area, Gauss's law at the two faces gives

$$
\phi'(d)=-\frac{4\pi N}{\kappa},\qquad -\frac{\kappa}{4\pi}\phi'(0)=C\,[V-\phi(0)]. \tag{3}
$$

A case that can be solved shows how far the gate reaches. Take no donors and no ions, let $s=d-x$ be the distance from the back, and write $n=n_be^{v}$. Then $v''=(4\pi n_b/\kappa T)e^v$, with $v=v'=0$ at $s=0$. Multiplying by $v'$ and integrating gives

$$
v'^2=\frac{8\pi n_b}{\kappa T}(e^v-1),\qquad\text{so}\qquad e^v=\frac{1}{\cos^2(as)},\quad a^2=\frac{2\pi n_b}{\kappa T}.
$$

The density must stay finite inside the film, so $ad<\pi/2$, or

$$
n_b<\frac{\pi\kappa T}{8d^2}.
$$

As long as the electrons are non-degenerate, the back density of this film stays below a ceiling that falls as $1/d^2$, whatever the gate voltage. Degenerate electrons at the front screen less well, and the back density can then rise somewhat above this value. Electrons gathered at the front screen the rest of the film.

### Why both pressure and gate voltage add ions

Change the conditions slightly and call the change in potential $\delta$. From (2),

$$
\delta''=\frac{4\pi n}{\kappa T}\,\delta ,
$$

so $\delta$ curves away from zero.

**More ions at fixed $V$.** Now $\delta'(d)<0$ and $\delta'(0)=(4\pi C/\kappa)\delta(0)$. If $\delta(0)$ were zero or positive, $\delta$ could not fall anywhere, which contradicts the slope at the back. So $\delta(0)<0$, and $\delta$ becomes steadily more negative towards the back. Ions lower $n$ everywhere, including $n_b$.

**Higher $V$ at fixed $N$.** Now $\delta'(d)=0$ and $\delta'(0)=(4\pi C/\kappa)[\delta(0)-\delta V]$. If $\delta(0)\le0$, then $\delta$ starts downwards and keeps falling, which contradicts the zero slope at the back. So $\delta(0)>0$. Nor can $\delta$ cross zero further in, since it would then also keep falling. The gate raises $n$ everywhere.

In (1), the left side rises with $N$ while the right side falls, because $n_b$ falls. They meet once. Raising $P$ or $V$ lifts the right side and moves the meeting point to larger $N$. Thus the negative surface charge grows with pressure and with gate voltage.

### How strongly it grows

Let $\theta=N/N_s$. Equation (1) is equivalent to $\ln[N/(N_s-N)]=\ln y$. The derivative of the left side with respect to $N$ is $1/N+1/(N_s-N)=1/[N(1-\theta)]$. On the right, $d\ln n_b=d\phi_b/T$, where $\phi_b=\phi(d)$. At fixed $V$,

$$
\frac{dN}{N(1-\theta)}=\frac{d\ln P}{1+K_0P}-R\,dN,\qquad R=-\frac1T\frac{\partial\phi_b}{\partial N}>0,
$$

and therefore

$$
\frac{dN}{d\ln P}=\frac{1}{1+K_0P}\;\frac{1}{\dfrac{1}{N(1-\theta)}+R}. \tag{4}
$$

Three things limit the growth: neutral molecules that block sites, through $1+K_0P$; sites already filled by ions, through $1-\theta$; and electrostatic repulsion, through $R$. In the numerical case below, the first is negligible.

### Why the stressed device gains more

Label rest 0 and stress 1, at the same pressure. Since $V_1>V_0$, we have $N_1>N_0$, and (1) then requires a larger $n_b$ under stress. The difference $w=\phi_1-\phi_0$ is therefore positive at the back, and $w'(d)=-4\pi(N_1-N_0)/\kappa$ is negative. Going from back to front, $w$ starts positive and growing. Because $w''=(4\pi/\kappa)(n_1-n_0)$ has the sign of $w$, it continues to grow. So $n_1>n_0$ throughout the film.

More electrons screen the ions better. To prove it, let $r=-\partial\phi/\partial N>0$ at fixed $V$. In each state

$$
r''=\frac{4\pi n}{\kappa T}r,\qquad r'(d)=\frac{4\pi}{\kappa},\qquad r'(0)=\frac{4\pi C}{\kappa}r(0).
$$

Combining the two states,

$$
(r_0'r_1-r_0r_1')'=\frac{4\pi}{\kappa T}(n_0-n_1)r_0r_1<0 .
$$

The bracket vanishes at $x=0$, where both states obey the same condition. At $x=d$ it equals $(4\pi/\kappa)[r_1(d)-r_0(d)]$, which must then be negative. Since $R=r(d)/T$, this means $R_1<R_0$.

The site factors in (4) compare as

$$
\theta_1(1-\theta_1)-\theta_0(1-\theta_0)=(\theta_1-\theta_0)(1-\theta_0-\theta_1).
$$

If $\theta_0+\theta_1\le1$, the stressed state has at least as large a site factor and a smaller $R$. By (4), the extra charge $\Delta N=N_1-N_0$ then rises with pressure. The condition is sufficient, not necessary. Beyond it, the sites fill up even at rest, stress has less left to add, and more oxygen can *reduce* the drift.

### From ions to threshold voltage

Define threshold by a fixed number $\Sigma$ of electrons per unit area. Integrating (2) across the film and using (3) gives

$$
C[V_T-\phi(0)]=\Sigma-N_Dd+N .
$$

Subtracting rest from stress at fixed $\Sigma$, and restoring the elementary charge $e$ for practical units,

$$
\Delta V_T=\frac{e\,\Delta N}{C}+\Delta\phi(0). \tag{5}
$$

The total is positive: added ions lower $n$ everywhere, and only a higher gate voltage can restore $\Sigma$.

The proof above concerns $\Delta N$. The shift follows $\Delta N$ when the first term of (5) dominates, as it does on a thick insulator. On a very thin one, $\Delta\phi(0)$ matters and can shrink as pressure rises. Take the film of the numerical case below on 5 nm of an insulator with permittivity 20, with 1 V of stress and a capture energy of 0.9 eV. From 1.5 to 760 Torr, $\Delta N$ rises from $2.0$ to $2.4\times10^{11}$ cm⁻² at about 1% coverage, yet the shift falls slightly, from 21.8 to 21.2 mV.

### A numerical case

Take rough values typical of amorphous indium gallium zinc oxide: a 40 nm film with $\kappa=10$, effective mass 0.3 and $10^{16}$ donors per cm³, on 100 nm of silicon dioxide with $C=34.5$ nF/cm², at 300 K. Stress is +20 V and rest is 0 V. The site density, $10^{14}$ cm⁻², and capture energy, 0.55 eV, are chosen model parameters. Threshold is set at $\Sigma=10^{11}$ cm⁻².

Without ions, stress raises the back density 4.9 times, to $4.9\times10^{16}$ cm⁻³. With the other parameters held fixed, the factor is 17 for a 20 nm film and 1.8 for an 80 nm film.

At 150 Torr, roughly the oxygen pressure in air, $g=1.28\times10^{-10}$ and $N_c=4.12\times10^{18}$ cm⁻³, so

$$
KP=\frac{2(1.28\times10^{-10})}{4.12\times10^{18}\ \text{cm}^{-3}}\,e^{0.55/0.02585}\simeq1.08\times10^{-19}\ \text{cm}^3 .
$$

With the clean back density this would give $5.3\times10^{11}$ ions per cm². Repulsion lowers the back density to $1.08\times10^{16}$ cm⁻³, and the consistent result is

$$
N_1\simeq10^{14}(1.076\times10^{-19})(1.078\times10^{16})\simeq1.16\times10^{11}\ \text{cm}^{-2}.
$$

At rest $N_0=0.30\times10^{11}$ cm⁻², so $\Delta N=0.86\times10^{11}$ cm⁻². The first term of (5) is

$$
\frac{(1.60\times10^{-19}\ \text{C})(0.86\times10^{11}\ \text{cm}^{-2})}{34.5\times10^{-9}\ \text{F/cm}^2}\simeq0.40\ \text{V}.
$$

The change in front potential adds 0.017 V, for a shift of **0.42 V**.

| Oxygen (Torr) | $N_0$ (10¹⁰ cm⁻²) | $N_1$ (10¹⁰ cm⁻²) | Shift (V) |
|---:|---:|---:|---:|
| 0.15 | 0.011 | 0.052 | 0.002 |
| 1.5 | 0.10 | 0.50 | 0.019 |
| 15 | 0.82 | 3.5 | 0.13 |
| 150 | 3.0 | 11.6 | 0.42 |
| 760 | 4.5 | 18.5 | 0.68 |

At the lowest pressures the shift is nearly proportional to pressure. Later it grows more slowly. Coverage is only about 0.1% at 150 Torr under stress, so the cause is repulsion, not a lack of sites. Equation (4) shows this: $10^{10}$ further ions per cm² lower the back potential by 3.95 mV under stress, so $N_1R_1=11.6\times3.95/25.85=1.77$ and

$$
\frac{d\ln N_1}{d\ln P}\simeq\frac{1}{1+1.77}=0.36 .
$$

At rest the same number of ions lowers the back potential by 16 mV. The screening is weaker there because the film holds fewer electrons.

Gate voltage has a limited effect too. At 150 Torr, $N$ is $3.0\times10^{10}$ cm⁻² at 0 V, $10.9\times10^{10}$ at 5 V and $11.6\times10^{10}$ at 20 V. Most of the increase has occurred by 5 V, in keeping with the screening by front electrons.

The reversal appears in a different case, with only $2\times10^{10}$ sites per cm² and a capture energy of 0.80 eV. From 1.5 to 150 Torr, coverage rises from 0.14 to 0.90 at rest and from 0.43 to 0.985 under stress. The extra charge first rises from $5.9\times10^9$ cm⁻² to about $7.8\times10^9$ cm⁻² near 5 Torr, where $\theta_0+\theta_1\approx1$, and then *falls* to $1.8\times10^9$ cm⁻². The shift follows it: 29, 38 and 9 mV.

### What carries over to real devices

The film and insulator values lie in the usual range for such transistors, but the 0.42 V is not a prediction for a given one. It depends strongly on the capture energy: 0.45 eV gives 0.04 V, and 0.65 eV gives 1.06 V. Five soft vibrations of the ion, of 20 meV each, would act like 0.08 eV of extra binding if the capture energy already includes their zero-point energy, and like 0.03 eV if it does not. Real films also have band-tail traps, and at the +20 V stress used here the front electrons are degenerate, though at rest they are not. Fermi–Dirac statistics alone give 0.44 V. The front layer is also thinner than the electron wavelength; adding quantum confinement between hard walls gives 0.46 V, and raises the clean gain of the 20 nm film from 17 to about 22. Adding a rough tail of $10^{20}$ states per cm³ per eV at the band edge, with a 13 meV slope, gives 0.37 V, about 12% below the simple model. A heavier tail matters far more: a 30 meV slope gives 0.14 V, and $10^{21}$ states per cm³ per eV gives 0.15 V at 13 meV and 0.05 V at 20 meV. At 330 K the simple model's equilibrium shift is 0.14 V, because capture releases energy and heat favours the gas.

The mean ion spacing under stress, 29 nm, is comparable with the film thickness. Smeared charge is therefore a coarse approximation, and its error has not been computed. The insulator field is 2 MV/cm, well below the rough 10 MV/cm at which good silicon dioxide breaks down. For a 3 eV barrier and a tunnelling mass of 0.4, the factor for tunnelling through to the insulator's conduction band is about $e^{-114}$, which is negligible. Tunnelling into traps near the interface is not excluded: for a trap 1 nm deep the factor is only about $e^{-11}$.

Electron trapping at the front insulator can also shift the threshold, and it needs no oxygen. A barrier layer that keeps oxygen from the back surface removes the contribution calculated here, but not that one. The numerical output gives the remaining values.

## Computed results

```
film 40 nm, kappa 10, mass 0.3 m_e
donors 1.0e+16 cm^-3, temperature 300 K
insulator 100 nm, kappa 3.9
insulator capacitance 34.53 nF/cm2
stress gate voltage 20 V, rest 0 V
sites 1.0e+14 cm^-2, capture energy 0.55 eV
threshold electron sheet 1.0e+11 cm^-2
thermal energy 0.02585 eV
band density N_c 4.123e+18 cm^-3
O2 thermal wavelength 0.1782 angstrom
O2 rotational partition function 71.24
gas factor at 150 Torr 1.278e-10
K*P at 150 Torr 1.076e-19 cm^3
undoped back-density ceiling 4.406e+16 cm^-3
clean back density, stress/rest, 20 nm film: 17.121
clean back density, stress/rest, 40 nm film: 4.895
clean back density, stress/rest, 80 nm film: 1.763
clean back density under stress 4.895e+16 cm^-3
ions without feedback, stress, 150 Torr 5.267e+11 cm^-2
P Torr | ions rest, stress cm^-2 | n_back rest, stress cm^-3 | shift V
  0.15 | 1.073e+08 5.237e+08 | 9.966e+15 4.867e+16 | 0.0020
  1.50 | 1.041e+09 4.985e+09 | 9.673e+15 4.633e+16 | 0.0193
 15.00 | 8.158e+09 3.510e+10 | 7.582e+15 3.263e+16 | 0.1314
150.00 | 2.969e+10 1.159e+11 | 2.760e+15 1.078e+16 | 0.4165
760.00 | 4.450e+10 1.852e+11 | 8.165e+14 3.403e+15 | 0.6756
150 Torr, gate 0 V: ions 2.969e+10 cm^-2
150 Torr, gate 5 V: ions 1.092e+11 cm^-2
150 Torr, gate 10 V: ions 1.136e+11 cm^-2
150 Torr, gate 20 V: ions 1.159e+11 cm^-2
extra charge / capacitance at 150 Torr 0.4000 V
front-potential part of shift 16.53 mV
dlnN/dlnP at 150 Torr: rest 0.352, stress 0.361
back potential drop per 1e10 cm^-2 ions, rest 16.00 mV
back potential drop per 1e10 cm^-2 ions, stress 3.95 mV
few-site case: sites 2.0e+10 cm^-2, capture energy 0.80 eV
few sites, 1.5 Torr: coverage rest 0.135, stress 0.431, extra 5.923e+09 cm^-2
few sites, 150.0 Torr: coverage rest 0.897, stress 0.985, extra 1.764e+09 cm^-2
front electron density, Boltzmann 6.36e+19 cm^-3
shift with Fermi-Dirac band 0.4373 V
shift with band and tail (1e20 cm^-3/eV, 13 meV) 0.3659 V
shift at 330 K 0.1357 V
shift for capture energy 0.45 eV 0.0380 V, 0.65 eV 1.0559 V
five 20 meV ion modes act as extra binding 0.080 eV
neutral/empty site ratio at 150 Torr 1.27e-07
mean ion spacing under stress 29.4 nm
insulator field 1.98 MV/cm
tunnelling exponent (3 eV barrier, 0.4 m_e) 114
```
